# Soft infrared-active modes and the large permittivity of tetragonal hafnium oxide

The static permittivity of an HfO₂ phase has an electronic part and a lattice part, and the lattice part depends on both the Born charges and the polar phonons. For the tetragonal phase the lattice part needs the most care. In the example below, a 10 percent error in the lowest polar frequency moves the average permittivity by 6 to 8 units, and a 10 percent error in all Born charges moves it by about 8, while a 10 percent error in the electronic part moves it by 0.5. The charges assumed for the tetragonal and monoclinic phases are similar, and for the spectra assumed here the larger average of the tetragonal phase comes mainly from a soft phonon pair that carries much charge.

The average meant here is one third of the trace of the static permittivity tensor $\varepsilon_s$, calculated for harmonic vibrations at zero temperature. The frequencies, mode strengths and charges assigned to the two phases are rough, rounded inputs in the regime of density-functional linear-response calculations. The argument shows what such spectra imply; it does not derive them from the electronic structure.

## The two parts of the response

Let $u$ collect all atomic displacements in a cell of volume $V$, $K$ be the force-constant matrix at zero macroscopic field, and $Z$ the $3\times 3n$ matrix of Born charges for $n$ atoms. To second order, the energy of the cell in a field $E$ is

$$F=\tfrac12 u^TKu-eE^TZu-\tfrac12\varepsilon_0V E^T(\varepsilon_\infty-1)E .$$

The last term is the electronic response with the nuclei held still. Differentiation gives the polarization,

$$P=-\frac1V\frac{\partial F}{\partial E}=\frac{e}{V}Zu+\varepsilon_0(\varepsilon_\infty-1)E .$$

In a static field the atoms settle where $\partial F/\partial u=0$, so $Ku=eZ^TE$. A uniform translation costs no energy, and $K$ therefore has three zero eigenvalues. The equation can still be solved: the Born charges of the cell sum to zero, so the field exerts no net force on it. The solution is $u=eK^{+}Z^TE$, where $K^+$ is the inverse with translations removed. Adding a translation would not change $P$, again because the charges sum to zero. Inserting $u$ and using $\varepsilon_0(\varepsilon_s-1)E=P$ gives

$$\varepsilon_s=\varepsilon_\infty+\frac{e^2}{\varepsilon_0V}ZK^{+}Z^T .$$

No mass appears. A static permittivity measures compliance. At given masses a low frequency reveals a small force constant, and this is why it can signal a large response.

The cell shape was held fixed. Both phases have inversion symmetry. Strain is even under inversion and the field is odd, so a field produces no strain at first order, and releasing the cell would not change the linear permittivity.

## From compliance to modes

Let $M$ be the diagonal mass matrix and put $u=M^{-1/2}y$. Multiplying force balance by $M^{-1/2}$ from the left gives

$$Dy=eM^{-1/2}Z^TE,\qquad D=M^{-1/2}KM^{-1/2}.$$

The orthonormal eigenvectors obey $De_m=\omega_m^2e_m$. Because $K$ refers to zero macroscopic field, the $\omega_m$ are transverse optical frequencies. Define the charge vector of a mode as $p_m=ZM^{-1/2}e_m$ and expand $y=\sum_ma_me_m$. Projecting force balance on $e_m$ yields

$$\omega_m^2a_m=e\,p_m^TE .$$

The ionic dipole is $eZu=e\sum_ma_mp_m$. Substituting $a_m$ and dividing by $\varepsilon_0V$,

$$\varepsilon_s=\varepsilon_\infty+\sum_m\frac{S_m}{\omega_m^2},\qquad S_m=\frac{e^2}{\varepsilon_0V}p_mp_m^T .$$

The translations have $p_m=0$ and drop out. An optical mode is infrared-active when $p_m\neq0$. What counts is the size of $p_m$ relative to $\omega_m$. A soft mode without charge adds nothing.

This formula was tested on both crystal structures, given random but stable force constants and random Born charges of the right symmetry. A quartic anharmonic energy was added, and the atoms were relaxed in a field of 0.01 MV/cm. The resulting ionic tensor agreed with the mode sum to about one part in $10^7$ of its largest component. In the same lattices, cutting $\omega_m^2$ of a silent mode to one tenth left the permittivity unchanged, while the same cut for a charged mode raised the trace by nine times that mode's original contribution. These lattices test the theorem and are not models of the HfO₂ phonons.

## What fixes the total strength

Since the eigenvectors form a complete set, $\sum_me_me_m^T=1$, and

$$\sum_mS_m=\frac{e^2}{\varepsilon_0V}ZM^{-1/2}\Big(\sum_me_me_m^T\Big)M^{-1/2}Z^T=\frac{e^2}{\varepsilon_0V}ZM^{-1}Z^T .$$

The force constants have disappeared. They decide at which frequencies the strength lies, while the charges, masses and volume decide how much there is.

For the example I take isotropic Born charges $z$ on Hf and $-z/2$ on each O, with $V_f$ the volume per formula unit. The total strength in every direction is then

$$W^2=\frac{e^2}{\varepsilon_0V_f}\left(\frac{z^2}{M_{\rm Hf}}+\frac{2(z/2)^2}{M_{\rm O}}\right)=\frac{e^2z^2}{\varepsilon_0V_f}\left(\frac1{M_{\rm Hf}}+\frac1{2M_{\rm O}}\right).$$

Let $f_m$ be the share of $W^2$ held by mode $m$ in a given direction, so that $\sum_mf_m=1$. Then

$$\varepsilon_{\rm ion}=W^2\sum_m\frac{f_m}{\omega_m^2}\equiv W^2\left\langle\omega^{-2}\right\rangle .$$

If $W$ and $\omega$ are both expressed as wavenumbers, the conversion factor cancels.

A limiting case shows which motion collects the strength. Let $Z_\alpha$ be the row of $Z$ for direction $\alpha$. The Cauchy–Schwarz inequality gives

$$p_{m\alpha}^2=(Z_\alpha M^{-1/2}e_m)^2\le Z_\alpha M^{-1}Z_\alpha^T ,$$

with equality when $e_m\propto M^{-1/2}Z_\alpha^T$, that is, when each atom moves in proportion to its charge divided by its mass. With the isotropic charges above, this is the Hf sublattice moving rigidly against all the oxygen. Such a mode takes the full strength, and every other mode is then silent in that direction. With these charges, a mode in which equivalent atoms make equal and opposite displacements has cancelling terms in $p_m$ and may be soft without mattering. If the charges depend on direction, the cancellation can be incomplete. Successive oxygens in a column along the tetragonal axis, for example, have their $x$ and $y$ charges exchanged, so moving them oppositely along $x$ leaves a dipole when the two charges differ. The anisotropy also changes the total strength: in-plane oxygen charges of $-3.3$ and $-2.1$ in place of $-2.7$ would raise the in-plane strength of the example below by about 4 percent and its average permittivity from 45.6 to about 47.

## How symmetry divides the strength

A displacement pattern that transforms like the field is a linear map from the field to the displacements, compatible with all crystal symmetries. It is fixed by its value on one atom from each set of equivalent atoms, and that value must respect the symmetry of the atom's site. Counting the free coefficients counts the polar patterns.

The primitive tetragonal cell has two equivalent Hf and four equivalent O atoms. At the Hf site, mirrors forbid off-diagonal coefficients and a fourfold rotation–inversion makes the two in-plane ones equal. This leaves one in-plane and one axial coefficient. The O site has two perpendicular mirrors but no operation exchanging $x$ and $y$, which leaves two in-plane coefficients and one axial. The totals are three in-plane patterns, each doubly degenerate and labelled $E_u$, and two axial ones, labelled $A_{2u}$. One of each is a translation. There remain $2E_u+A_{2u}$, or 5 infrared-active modes among 15 optical modes.

The monoclinic cell has twelve atoms in three sets of four, all on sites without symmetry. Each set allows three coefficients for a field along the unique axis, giving 9 $A_u$ patterns. A field along either of the other two directions likewise finds 9 patterns, and these are the same 9 of type $B_u$, since both directions transform alike. Removing one $A_u$ and two $B_u$ translations leaves $8A_u+7B_u$, or 15 active modes among 33.

The tetragonal in-plane strength is thus shared by two frequencies, and the axial strength sits at one. The monoclinic strength can spread over fifteen. Symmetry permits this spreading but does not dictate the shares, which depend on the force constants.

## The contributions, one at a time

**Electronic part.** The inputs are 5.2 for the tetragonal phase and 5.0 for the monoclinic. This difference of 0.2 is to be compared with the total difference found below, 28.4.

**Tetragonal lattice, in the plane.** With $z=5.4$ and $V_f=33.7$ Å³, the root total strength is $W=1253$ cm⁻¹. The soft $E_u$ pair at 150 cm⁻¹ holds a share of 0.75, and the upper pair at 450 cm⁻¹ holds 0.25:

$$0.75\,\frac{1253^2}{150^2}\approx52.3,\qquad0.25\,\frac{1253^2}{450^2}\approx1.9 .$$

The share differs by a factor of 3 and the inverse square frequency by a factor of 9, so the soft pair contributes 27 times as much. With the electronic part, the in-plane permittivity is 59.4.

**Tetragonal lattice, along the axis.** The $A_{2u}$ mode at 350 cm⁻¹ holds the whole axial strength and adds $1253^2/350^2\approx12.8$, for a total of 18.0. The direction average of the ionic part is

$$\frac{2(52.3+1.9)+12.8}{3}\approx40.4,$$

and the average permittivity is $5.2+40.4=45.6$. The soft pair supplies $2\times52.3/3\approx34.9$ of it.

**Monoclinic lattice.** With $z=5.2$ and $V_f=34.7$ Å³, $W=1189$ cm⁻¹. The fifteen modes are grouped into six bands, whose shares refer to the direction-averaged strength:

| Band (cm⁻¹) | Share | Contribution |
|---:|---:|---:|
| 160 | 0.01 | 0.55 |
| 250 | 0.20 | 4.52 |
| 350 | 0.42 | 4.84 |
| 420 | 0.17 | 1.36 |
| 520 | 0.15 | 0.78 |
| 700 | 0.05 | 0.14 |

The ionic part is 12.2 and the average permittivity 17.2.

The first band is instructive, because it is almost as soft as the tetragonal pair. Averaged over directions, the tetragonal pair has a share of $\tfrac23\times0.75=0.50$, fifty times that of the monoclinic band. The contributions are in the ratio

$$\frac{34.9}{0.55}\approx\frac{0.50}{0.01}\left(\frac{1253}{1189}\right)^2\left(\frac{160}{150}\right)^2\approx63 .$$

Nearly all of this factor is charge share and very little is frequency. The monoclinic spectrum assumed here does not lack a soft mode; it lacks a soft mode that carries much charge.

## Weighing the causes

The ionic parts differ by a factor of 3.31. Since $W^2\propto z^2/V_f$ at equal masses, this ratio splits into

$$\frac{\varepsilon_{\rm ion}^{t}}{\varepsilon_{\rm ion}^{m}}=\left(\frac{5.4}{5.2}\right)^2\cdot\frac{34.7}{33.7}\cdot\frac{\langle\omega^{-2}\rangle_t}{\langle\omega^{-2}\rangle_m}\approx1.08\times1.03\times2.98 .$$

On a logarithmic scale the last factor accounts for about nine tenths of the ratio.

An exchange of ingredients gives the weights in units of permittivity. Here the frequencies and shares are held fixed while the total strength changes. In a real crystal, changing the charges or the volume would also change the force constants, so this is a way of accounting and not a physical path. With the monoclinic strength, the tetragonal average falls from 45.6 to 41.6. With the tetragonal strength, the monoclinic average rises from 17.2 to 18.6. If both phases have the monoclinic strength, the gap is $41.6-17.2=24.4$; if both have the tetragonal strength, it is $45.6-18.6\approx27$. Most of the original 28.4 survives either way.

The complementary exchange keeps all charges and shares and raises the frequency of the soft pair alone. At 350 cm⁻¹ the tetragonal average is 17.2, and the averages of the two phases coincide at 349 cm⁻¹. The gap has vanished, although the electronic parts, Born charges and volumes still differ as before. That this frequency falls so near the axial mode and the strongest monoclinic band reflects the rounded inputs and is no general rule. With the shares held fixed, the gap closes when the pair has moved up to where the bulk of the monoclinic strength lies. It also closes with the pair left at 150 cm⁻¹ if its in-plane share falls from 0.75 to about 0.06 and the rest passes to the upper pair: the large average needs both the low frequency and the large share.

## The soft frequency must be the transverse one

For an in-plane field oscillating as $e^{-i\omega t}$, the equation of motion replaces $\omega_m^2$ by $\omega_m^2-\omega^2$. Without damping,

$$\varepsilon(\omega)=\varepsilon_\infty+W^2\sum_{m=1}^{2}\frac{f_m}{\omega_m^2-\omega^2}.$$

A longitudinal wave in this direction has no displacement field, so its frequencies $\omega_{L}$ are the zeros of $\varepsilon(\omega)$. They lie at 363 and 628 cm⁻¹. As a function of $\omega^2$, $\varepsilon$ is a ratio of two quadratic polynomials with poles at the transverse frequencies, zeros at the longitudinal ones, and the limit $\varepsilon_\infty$ at high frequency. Therefore

$$\varepsilon(\omega)=\varepsilon_\infty\prod_{m=1}^{2}\frac{\omega_{Lm}^2-\omega^2}{\omega_m^2-\omega^2},\qquad\varepsilon_s=\varepsilon_\infty\prod_{m=1}^{2}\frac{\omega_{Lm}^2}{\omega_m^2}.$$

The second form is the Lyddane–Sachs–Teller relation. It gives $5.2\,[363\times628/(150\times450)]^2\approx59$, in agreement with the mode sum.

Among these in-plane modes none is soft in longitudinal motion, because the depolarizing field adds a restoring force. Softness here belongs to the condition of zero macroscopic field. This suggests, as a conjecture the present inputs cannot test, that the transverse mode is soft because dipolar forces nearly cancel the short-range repulsion. It would then respond strongly to small changes of bond length.

## Where the number is fragile

**The frequency itself.** The soft contribution varies as $\omega^{-2}$. Raising the soft frequency by 10 percent divides 34.9 by $1.1^2$ and lowers the average to 39.6; lowering it by 10 percent raises the average to 53.8. As $\omega^2\to0$ the harmonic result diverges, and for $\omega^2<0$ the structure is unstable and the formula has no meaning. Lattice constant, functional and force convergence therefore have to be settled for this mode first.

**Orientation.** A film with its tetragonal axis along the field shows 18.0, hardly more than the monoclinic average of 17.2. With the axis in the film plane it shows 59.4. For randomly oriented grains the arithmetic average, 45.6, is an upper bound, obtained by taking a uniform field as the trial state in the energy. A uniform displacement field gives a lower bound, though not the tightest one known,

$$\frac{3}{2/59.4+1/18.0}\approx33.6 .$$

For an estimate between them, treat each grain as a sphere in a medium of permittivity $x$. Its excess dipole is proportional to $(\varepsilon_i-x)/(\varepsilon_i+2x)$, and requiring the sum over the three principal directions to vanish gives $x=42.4$.

**Temperature.** To size this effect, treat the soft motion in each formula unit as an independent oscillator with potential $\tfrac12kq^2(1+q^2/L^2)$. Let two O atoms move against one Hf atom, with reduced mass $\mu=2M_{\rm O}M_{\rm Hf}/(2M_{\rm O}+M_{\rm Hf})\approx27.1$ u. The soft frequency of 150 cm⁻¹ then gives $k=\mu\omega^2=2.25$ eV/Å², and $L=0.5$ Å is assumed. The curvature is $k(1+6q^2/L^2)$. Replace it by its thermal average $k'$, with the classical value $\langle q^2\rangle=k_BT/k'$. The response relative to the harmonic one, $r=k/k'$, then obeys

$$\frac1r=1+\frac{6k_BT}{kL^2}\,r .$$

At 300 K, $k_BT\approx0.026$ eV and the coefficient is about 0.28, so $r\approx0.82$. A quantum calculation for the same potential also gives 0.82, and the average permittivity drops to 39.4. At 400 K it is 38.2. The drop from the harmonic 45.6 does not vanish on cooling: in this model zero-point motion alone gives a drop near absolute zero that is nearly half as large as the one at 300 K. The two effects do not simply add, since the classical estimate, which has no zero-point motion, already gives nearly the full drop at 300 K. A different $L$ would change these figures. Thermal expansion, coupling between cells and the quartic coupling between the two components of the degenerate pair are left out, so this is a size and not a prediction for HfO₂.

## Beside a real gate stack

Take 2.0 nm of HfO₂ on 0.5 nm of SiO₂, whose permittivity is about 3.9. Layers in series share the same displacement field, so the equivalent oxide thickness is

$$t_{\rm eq}=0.5+2.0\,\frac{3.9}{\varepsilon_s}\ {\rm nm}.$$

This is 0.67 nm for the tetragonal average and 0.95 nm for the monoclinic one. A permittivity ratio of 2.65 has become a capacitance ratio of 1.4, because the interface layer is unchanged. If the tetragonal axis points along the field, the thickness is about 0.93 nm and the advantage nearly disappears.

With 0.7 V across the two insulators, the field in the SiO₂ is 10.4 MV/cm for the tetragonal film and 7.3 MV/cm for the monoclinic one. These fields follow from the harmonic averages. The first is close to a rough breakdown field of 10 MV/cm for SiO₂, a bulk figure that, like the permittivity 3.9, is only nominal for a layer 0.5 nm thick. A lower permittivity of the tetragonal film would reduce the field. Grains wider than the film is thick act as separate stacks in parallel: random orientations then give about 0.68 nm, and under a grain with its axis in the film plane the field reaches 11.1 MV/cm. Part of the gate voltage of a transistor falls in the semiconductor, which lowers both values. The tetragonal film itself carries 0.89 MV/cm, and in the oscillator model this field reduces the ratio of soft polarization to field by about 0.1 percent and the differential response, which a small-signal capacitance measures, by about 0.3 percent, so saturation is negligible here.

Because of the inverse-square dependence, calculations that differ modestly in the soft frequency can differ widely in the permittivity they give for the tetragonal phase. With the other inputs unchanged, soft frequencies of 117 and 185 cm⁻¹ give averages of about 68 and 34, so 45.6 follows from the assumed spectrum and is not a determined value for HfO₂. Bulk tetragonal HfO₂ is a high-temperature phase; films retain it through doping, confinement or strain, each of which can shift the soft mode, and they often contain other phases as well. The calculated average should therefore not be entered as the permittivity of a film before its phase content, orientation and temperature are known. The main figures of the example are listed in the numerical output.

## Values computed for the example and the checks

```
GENERAL TESTS ON SYMMETRY-ADAPTED LATTICES
Tetragonal: infrared-active / optical modes = 5 / 15
Monoclinic: infrared-active / optical modes = 15 / 33
Largest relative error, field relaxation vs modes = 9.6e-08
HfO2 EXAMPLE (rough inputs)
Volume per formula unit, t / m = 33.7 / 34.7 A^3
Hf Born charge, t / m = 5.4 / 5.2 e
Electronic permittivity, t / m = 5.2 / 5.0
Root total strength W, t / m = 1253 / 1189 cm^-1
t in-plane 150 cm^-1: share 0.75, adds 52.31
t in-plane 450 cm^-1: share 0.25, adds 1.94
t axial 350 cm^-1: share 1.00, adds 12.81
m band 160 cm^-1: share 0.01, adds 0.55
m band 250 cm^-1: share 0.20, adds 4.52
m band 350 cm^-1: share 0.42, adds 4.84
m band 420 cm^-1: share 0.17, adds 1.36
m band 520 cm^-1: share 0.15, adds 0.78
m band 700 cm^-1: share 0.05, adds 0.14
Average ionic permittivity, t / m = 40.4 / 12.2
Static permittivity of t, in-plane / axial = 59.4 / 18.0
Average static permittivity, t / m = 45.6 / 17.2
Soft pair's part of the t average = 34.9
Difference of averages, total / electronic = 28.4 / 0.2
t in-plane longitudinal frequencies = 363, 628 cm^-1
Ionic ratio t/m = 3.31
Factors: charge 1.08, volume 1.03, 1/w^2 2.98
Averages with total strengths exchanged, t / m = 41.6 / 18.6
t average with soft pair moved to 350 cm^-1 = 17.2
Soft-pair frequency giving equal averages = 349 cm^-1
NEGLECTED EFFECTS
t average for soft frequency +10% / -10% = 39.6 / 53.8
t random grains: series bound / self-consistent = 33.6 / 42.4
Stack: HfO2 2.0 nm, SiO2 0.5 nm, 0.7 V
t: equivalent oxide 0.67 nm; field SiO2 10.4, HfO2 0.89 MV/cm
m: equivalent oxide 0.95 nm; field SiO2 7.3, HfO2 1.66 MV/cm
Rough SiO2 breakdown field assumed = 10 MV/cm
Soft oscillator: stiffness 2.25 eV/A^2, charge 4.68 e
Assumed length where quartic equals quadratic = 0.5 A
300 K: soft response x 0.82, t average 39.4
400 K: soft response x 0.79, t average 38.2
Field saturation of soft response at 300 K = 0.10 %
```
